**Thermal spin polarization and the deuteron asymmetry formula**

For spin 1/2, the program compares Boltzmann sums with $|P|=\tanh(|\mu|B/kT)$, where $P$ is the polarization, $\mu$ the magnetic moment, $B$ the field, $k$ Boltzmann's constant and $T$ the temperature. At 5 T and 1 K it finds 99.76 percent for electrons, in magnitude, and 0.511 percent for protons. For deuterons it tests $P=(r^2-1)/(r^2+r+1)$, where $r$ is the area of the line between $m=+1$ and $m=0$ divided by that between $m=0$ and $m=-1$. Powder spectra from the full three-level Hamiltonian are fitted with two first-order patterns, and the program asserts that the inferred $P$ lies within 0.005 of the density-matrix value at a positive and a negative spin temperature. At the positive one, the output gives 30.60 percent from the fit and 30.23 percent from the density matrix. Further assertions cover the slope $dP/dr$ and the errors caused by raw peak heights, by populations without a common spin temperature, and by unequal level spacings at thermal equilibrium. The program also asserts that calibration by total area recovers the density-matrix polarization within 0.001.

## Numerical verification

```python
"""Thermal spin polarization and deuteron polarization from line asymmetry.

Results under test:
  spin 1/2: |P| = tanh(|mu| B / (k T))
  spin 1:   P = (r^2 - 1)/(r^2 + r + 1)
mu: magnetic moment, B: field, T: temperature, P: <I_z>/I.
r: area of the (m=+1,0) line divided by area of the (m=0,-1) line.
The spin-1 law assumes a common spin temperature and weak quadrupole coupling.
The test spectra come from the full Hamiltonian
  H/h = -nu_D I_z + (C/4) [3 (n.I)^2 - 2],
with n the axis of the field gradient, at angle theta to B.
Frequencies are in kHz, temperatures in K.
"""
import numpy as np
from scipy import constants as const

k_B, h = const.k, const.h
field, temperature = 5.0, 1.0
mu_e = const.value("electron mag. mom.")
mu_p = const.value("proton mag. mom.")
mu_d = const.value("deuteron mag. mom.")


def boltzmann_polarization(mu, spin, temp):
    """<I_z>/I from an explicit sum over Zeeman levels."""
    m = np.arange(-spin, spin + 0.5, 1.0)
    weight = np.exp(mu * field * m / (spin * k_B * temp))
    return np.sum(weight * m) / (spin * np.sum(weight))


def asymmetry_law(r):
    return (r**2 - 1) / (r**2 + r + 1)


# Thermal polarizations
P_e = boltzmann_polarization(mu_e, 0.5, temperature)
P_p = boltzmann_polarization(mu_p, 0.5, temperature)
P_d = boltzmann_polarization(mu_d, 1.0, temperature)
arg_e = abs(mu_e) * field / (k_B * temperature)
arg_p = mu_p * field / (k_B * temperature)
assert abs(P_e + np.tanh(arg_e)) < 1e-12
assert abs(P_p - np.tanh(arg_p)) < 1e-12
assert round(100 * abs(P_e), 1) == 99.8
assert round(100 * P_p, 1) == 0.5

# Full deuteron Hamiltonian, basis order m = +1, 0, -1
nu_D = mu_d * field / h / 1e3
coupling, sigma = 200.0, 3.0
I_z = np.diag([1.0, 0.0, -1.0])
I_plus = np.sqrt(2.0) * np.diag([1.0, 1.0], 1)
I_x = (I_plus + I_plus.T) / 2


def deuteron_lines(cosines, temp):
    """Line frequencies, azimuth-averaged line areas and <I_z> for each theta."""
    c = np.asarray(cosines)[:, None, None]
    along_axis = np.sqrt(1 - c**2) * I_x + c * I_z
    quad = coupling / 4 * (3 * along_axis @ along_axis - 2 * np.eye(3))
    energy, vec = np.linalg.eigh(-nu_D * I_z + quad)
    exponent = -energy * 1e3 * h / (k_B * temp)
    pop = np.exp(exponent - exponent.max(axis=1, keepdims=True))
    pop /= pop.sum(axis=1, keepdims=True)
    vec_t = np.swapaxes(vec, 1, 2)
    raising = vec_t @ I_plus @ vec
    lowering = vec_t @ I_plus.T @ vec
    strength = (raising**2 + lowering**2) / 2
    areas = np.stack([strength[:, 0, 1] * (pop[:, 0] - pop[:, 1]),
                      strength[:, 1, 2] * (pop[:, 1] - pop[:, 2])], axis=1)
    mean_Iz = np.sum(pop * np.einsum("nii->ni", vec_t @ I_z @ vec), axis=1)
    return np.diff(energy, axis=1), areas, mean_Iz


offset = np.arange(-220.0, 220.5, 0.5)
n_orient = 2000
cosines = (np.arange(n_orient) + 0.5) / n_orient


def broadened(centres, weights):
    gauss = np.exp(-0.5 * ((offset[:, None] - centres) / sigma)**2)
    return gauss @ weights / (n_orient * sigma * np.sqrt(2 * np.pi))


quad_shift = 3 * coupling / 8
first_order = quad_shift * (3 * cosines**2 - 1)
patterns = np.column_stack([broadened(-first_order, np.ones(n_orient)),
                            broadened(first_order, np.ones(n_orient))])


def powder_experiment(temp):
    """Simulated spectrum, two fitted line areas, true P, and total area."""
    freq, areas, mean_Iz = deuteron_lines(cosines, temp)
    spectrum = (broadened(freq[:, 0] - nu_D, areas[:, 0])
                + broadened(freq[:, 1] - nu_D, areas[:, 1]))
    fit = np.linalg.lstsq(patterns, spectrum, rcond=None)[0]
    return spectrum, fit, mean_Iz.mean(), areas.sum(axis=1).mean()


r_model = 1.6
x_thermal = mu_d * field / (k_B * temperature)
spin_temp = mu_d * field / (k_B * np.log(r_model))
spectrum, fit, P_true, total_area = powder_experiment(spin_temp)
r_fit = fit[0] / fit[1]
P_fit = asymmetry_law(r_fit)
# Allowed errors are set by the neglected ratio of quadrupole to Zeeman energy.
assert abs(r_fit - r_model) < 0.016
assert abs(P_fit - P_true) < 0.005

# Negative spin temperature: inverted lines and reversed polarization
_, fit_neg, P_true_neg, _ = powder_experiment(-spin_temp)
r_neg = fit_neg[0] / fit_neg[1]
P_neg = asymmetry_law(r_neg)
assert fit.min() > 0 and fit_neg.max() < 0
assert abs(P_neg - P_true_neg) < 0.005

# Slope of the law by finite difference
step = 1e-5
slopes = []
for r in (0.3, 1.0, r_model, 4.0):
    numeric = (asymmetry_law(r + step) - asymmetry_law(r - step)) / (2 * step)
    formula = (r**2 + 4 * r + 1) / (r**2 + r + 1)**2
    assert abs(numeric - formula) < 1e-8
    slopes.append(numeric)

# Raw peak heights of overlapping powder patterns are misleading
height_ratio = spectrum[offset > 0].max() / spectrum[offset < 0].max()
P_height = asymmetry_law(height_ratio)
assert abs(P_height - P_true) > 0.03

# Populations without a common spin temperature
pops = np.array([0.5, 0.3, 0.2])
r_bad = (pops[0] - pops[1]) / (pops[1] - pops[2])
P_bad_true = pops[0] - pops[2]
P_bad_law = asymmetry_law(r_bad)
assert abs(P_bad_law - P_bad_true) > 0.1

# Thermal equilibrium, gradient axis perpendicular to the field.
# The areas are averaged over the azimuth of the axis about B. In a linearly
# polarized rf field, r for a single orientation also depends on that azimuth.
_, area_90, Iz_90 = deuteron_lines([0.0], temperature)
r_90 = area_90[0, 0] / area_90[0, 1]
P_90_law = asymmetry_law(r_90)
quad_bias = 2 * quad_shift / nu_D
assert abs(r_90 - 1 - x_thermal - quad_bias) < 1e-4
assert quad_bias > x_thermal
assert P_90_law > 2 * Iz_90[0]

# Total area calibrates P without using the asymmetry
_, _, P_TE, area_TE = powder_experiment(temperature)
area_gain = total_area / area_TE
P_calibrated = area_gain * P_d
assert abs(area_gain / (P_true / P_TE) - 1) < 1e-3
assert abs(P_calibrated - P_true) < 1e-3

print(f"Field: {field:.1f} T")
print(f"Lattice temperature: {temperature:.1f} K")
print(f"Electron level splitting / k: {2*arg_e*temperature:.4f} K")
print(f"Proton level splitting / k: {2*arg_p*temperature:.6f} K")
print(f"Deuteron level spacing / k: {x_thermal*temperature:.6f} K")
print(f"Electron tanh argument: {arg_e:.4f} (no unit)")
print(f"Proton tanh argument: {arg_p:.6f} (no unit)")
print(f"Electron polarization magnitude: {100*abs(P_e):.2f} percent")
print(f"Proton thermal polarization: {100*P_p:.3f} percent")
print(f"Deuteron thermal polarization: {100*P_d:.4f} percent")
print(f"Electron/proton moment ratio: {abs(mu_e/mu_p):.1f} (no unit)")
print(f"Electron/proton polarization ratio: {abs(P_e/P_p):.1f} (no unit)")
print(f"Deuteron Larmor frequency: {nu_D:.1f} kHz")
print(f"Model quadrupole coupling C: {coupling:.1f} kHz")
print(f"Quadrupole shift 3C/8: {quad_shift:.1f} kHz")
print(f"Gaussian broadening (std. dev.): {sigma:.1f} kHz")
print(f"Model Boltzmann ratio exp(x): {r_model:.3f} (no unit)")
print(f"Deuteron spin temperature: {spin_temp:.6f} K")
print(f"P from law at model ratio: {100*asymmetry_law(r_model):.2f} percent")
print(f"Area ratio r from powder fit: {r_fit:.4f} (no unit)")
print(f"P from fitted r: {100*P_fit:.2f} percent")
print(f"P from density matrix: {100*P_true:.2f} percent")
print(f"Negative spin temperature, fitted r: {r_neg:.4f} (no unit)")
print(f"Negative spin temperature, P from r: {100*P_neg:.2f} percent")
print(f"Negative spin temperature, true P: {100*P_true_neg:.2f} percent")
print(f"Slope dP/dr at r=1: {slopes[1]:.4f} (no unit)")
print(f"Slope dP/dr at model ratio: {slopes[2]:.4f} (no unit)")
print(f"Raw peak-height ratio: {height_ratio:.4f} (no unit)")
print(f"P wrongly read from peak heights: {100*P_height:.2f} percent")
print("Unequal-temperature populations (+1,0,-1):",
      " ".join(f"{p:.1f}" for p in pops), "(no unit)")
print(f"Their area ratio: {r_bad:.3f} (no unit)")
print(f"Their true P: {100*P_bad_true:.2f} percent")
print(f"Their P from the law: {100*P_bad_law:.2f} percent")
print(f"Thermal asymmetry x at 1 K: {x_thermal:.6f} (no unit)")
print(f"Quadrupole bias of r at 90 deg, azimuth-averaged areas: {quad_bias:.6f} (no unit)")
print(f"Thermal area ratio at 90 deg, azimuth-averaged areas: {r_90:.6f} (no unit)")
print(f"Thermal P from law at 90 deg, azimuth-averaged areas: {100*P_90_law:.4f} percent")
print(f"Thermal true P at 90 deg: {100*Iz_90[0]:.4f} percent")
print(f"Total-area gain over thermal signal: {area_gain:.2f} (no unit)")
print(f"P from total-area calibration: {100*P_calibrated:.2f} percent")
print("tests ok")
```

Output:

```
Field: 5.0 T
Lattice temperature: 1.0 K
Electron level splitting / k: 6.7249 K
Proton level splitting / k: 0.010217 K
Deuteron level spacing / k: 0.001568 K
Electron tanh argument: 3.3625 (no unit)
Proton tanh argument: 0.005108 (no unit)
Electron polarization magnitude: 99.76 percent
Proton thermal polarization: 0.511 percent
Deuteron thermal polarization: 0.1046 percent
Electron/proton moment ratio: 658.2 (no unit)
Electron/proton polarization ratio: 195.3 (no unit)
Deuteron Larmor frequency: 32679.5 kHz
Model quadrupole coupling C: 200.0 kHz
Quadrupole shift 3C/8: 75.0 kHz
Gaussian broadening (std. dev.): 3.0 kHz
Model Boltzmann ratio exp(x): 1.600 (no unit)
Deuteron spin temperature: 0.003337 K
P from law at model ratio: 30.23 percent
Area ratio r from powder fit: 1.6097 (no unit)
P from fitted r: 30.60 percent
P from density matrix: 30.23 percent
Negative spin temperature, fitted r: 0.6288 (no unit)
Negative spin temperature, P from r: -29.87 percent
Negative spin temperature, true P: -30.23 percent
Slope dP/dr at r=1: 0.6667 (no unit)
Slope dP/dr at model ratio: 0.3741 (no unit)
Raw peak-height ratio: 1.4282 (no unit)
P wrongly read from peak heights: 23.27 percent
Unequal-temperature populations (+1,0,-1): 0.5 0.3 0.2 (no unit)
Their area ratio: 2.000 (no unit)
Their true P: 30.00 percent
Their P from the law: 42.86 percent
Thermal asymmetry x at 1 K: 0.001568 (no unit)
Quadrupole bias of r at 90 deg, azimuth-averaged areas: 0.004590 (no unit)
Thermal area ratio at 90 deg, azimuth-averaged areas: 1.006177 (no unit)
Thermal P from law at 90 deg, azimuth-averaged areas: 0.4106 percent
Thermal true P at 90 deg: 0.1046 percent
Total-area gain over thermal signal: 289.15 (no unit)
P from total-area calibration: 30.23 percent
tests ok
```
